# Choosing the slice thickness in multislice electron diffraction: verification in Python

```python
"""
Result under test: symmetric split-step multislice for fast electrons,
    d psi/dz = i [ -T + sigma V(x,y,z) ] psi,   T = q^2/(2k),
has global error O(dz^2) and tends to the Bloch-wave (diagonalisation) result.
Symbols: k wave number (rad/nm), sigma = e/(hbar v) (rad/(V nm)), V crystal
potential (V), q = 2 pi (h,k)/a transverse wave vector, dz slice thickness (nm),
a lattice constant, u rms thermal displacement along one axis.
Crystal: silicon [001]; atomic density from spin-paired, spherically averaged Hartree-Fock.
The mean potential is dropped: it gives a common phase only.
"""
import numpy as np
from scipy import constants as sc
from scipy.fft import fft2, ifft2
from scipy.integrate import simpson, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from pyscf import gto, scf

# ---------------- inputs ----------------
a = 0.543            # nm, rough lattice constant of silicon
u = 0.008            # nm, rough room-temperature displacement
voltage = 200e3      # V
cells = 92           # foil thickness in lattice constants
Z = 14
thickness = cells * a
bohr = sc.physical_constants["Bohr radius"][0] * 1e9      # nm

gamma = 1 + sc.e * voltage / (sc.m_e * sc.c**2)
speed = sc.c * np.sqrt(1 - 1 / gamma**2)
k = gamma * sc.m_e * speed / sc.hbar * 1e-9               # rad/nm
sigma = sc.e / (sc.hbar * speed) * 1e-9                   # rad/(V nm)

# ---------------- atomic density and form factor ----------------
s = np.linspace(0, 1, 6001)
r = 22 * s**2                                             # bohr
drds = 44 * s
G_MAX = 570.0                                             # 1/nm


def silicon_atom(basis):
    """Radial density (bohr^-3) and X-ray form factor as a spline in G (1/nm)."""
    mol = gto.M(atom="Si 0 0 0", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-10

    def occupations(mo_energy=None, mo_coeff=None):
        if mo_energy is None:
            mo_energy = mf.mo_energy
        order = np.argsort(mo_energy)
        occ = np.zeros(len(mo_energy))
        occ[order[:6]] = 2.0
        occ[order[6:9]] = 2.0 / 3.0
        return occ

    mf.get_occ = occupations
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()

    def density(direction):
        ao = mol.eval_gto("GTOval_sph", np.outer(r, direction))
        return np.sum((ao @ dm) * ao, axis=1)

    rho = density(np.array([0.0, 0.0, 1.0]))
    other = density(np.array([1.0, 1.0, 1.0]) / np.sqrt(3))
    assert np.max(np.abs(4 * np.pi * r**2 * (rho - other))) < 1e-3
    G = np.linspace(0, G_MAX, 700)
    kernel = np.sinc(np.outer(G * bohr, r) / np.pi)
    fx = simpson(kernel * (4 * np.pi * r**2 * rho * drds), x=s, axis=1)
    assert abs(fx[0] - Z) < 1e-4
    return rho, CubicSpline(G, fx)


rho, fx = silicon_atom("cc-pvqz")
_, fx_small = silicon_atom("cc-pvtz")

# potential coefficient: direct transform of the radial potential, atomic units
G220 = 2 * np.pi * np.sqrt(8) / a
inner = cumulative_trapezoid(4 * np.pi * r**2 * rho * drds, s, initial=0)
outer = cumulative_trapezoid(4 * np.pi * r * rho * drds, s, initial=0)
outer = outer[-1] - outer
r2phi = r * (Z - inner) - r**2 * outer
direct = simpson(4 * np.pi * r2phi * np.sinc(G220 * bohr * r / np.pi) * drds, x=s)
poisson = 4 * np.pi * (Z - fx(G220)) / (G220 * bohr)**2
poisson_error = abs(direct / poisson - 1)
assert poisson_error < 1e-4

# ---------------- crystal potential ----------------
D = 64               # largest transverse index held in the tables
LZ = 4               # largest harmonic along z held in the tables
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc + 0.125, fcc - 0.125])             # origin at bond centre


def potential_table(form_factor, cutoff):
    """V_hkl in volts, index order [l+LZ, h+D, k+D]; zero beyond the cutoff."""
    l, h, kk = np.meshgrid(np.arange(-LZ, LZ + 1), np.arange(-D, D + 1),
                           np.arange(-D, D + 1), indexing="ij")
    S = sum(np.exp(-2j * np.pi * (h * p[0] + kk * p[1] + l * p[2])) for p in atoms)
    assert np.max(np.abs(S.imag)) < 1e-9
    G = 2 * np.pi / a * np.sqrt(h**2 + kk**2 + l**2)
    Gs = np.where(G > 0, G, 1.0)
    V = (sc.e / sc.epsilon_0 * 1e9 / a**3 / Gs**2
         * (Z - form_factor(np.minimum(Gs, G_MAX))) * np.exp(-Gs**2 * u**2 / 2) * S.real)
    return np.where((G > 0) & (h**2 + kk**2 <= cutoff**2), V, 0.0)


def projected(tab):
    """Part of a full table that does not depend on z."""
    return tab[LZ:LZ + 1]


table = potential_table(fx, 31)
flat = projected(table)
first = table[LZ - 1:LZ + 2]             # harmonics -1, 0, 1 along z

# ---------------- multislice ----------------


def grid_indices(N):
    i = np.rint(np.fft.fftfreq(N) * N).astype(int)
    return i, i[:, None]**2 + i[None, :]**2


def multislice(tab, nz, ncell, N=64, scheme="symmetric", start=None, keep=1.0):
    """Beam amplitudes after ncell lattice constants, nz slices in each."""
    i, h2 = grid_indices(N)
    dz = a / nz
    T = (2 * np.pi / a)**2 * h2 / (2 * k)
    half = np.exp(-0.5j * T * dz) * keep
    full = np.exp(-1j * T * dz) * keep
    L = tab.shape[0] // 2
    layers = [ifft2(tab[n][np.ix_(i + D, i + D)]) * N * N for n in range(2 * L + 1)]
    gratings = []
    for j in range(nz):
        v = sum(layers[n] * np.exp(2j * np.pi * (n - L) * (j + 0.5) / nz)
                for n in range(2 * L + 1))
        assert np.max(np.abs(v.imag)) < 1e-8
        gratings.append(np.exp(1j * sigma * v.real * dz))
    if start is None:
        c = np.zeros((N, N), complex)
        c[0, 0] = 1
    else:
        c = start
    for _ in range(ncell):
        for g in gratings:
            if scheme == "symmetric":
                c = half * fft2(g * ifft2(half * c))
            else:
                c = full * fft2(g * ifft2(c))
    return c


# ---------------- Bloch waves ----------------


def bloch(beams, tab, t, exact_kinetic=False, tilt=0.0):
    """Amplitudes on the 64x64 beam grid; beams are rows (h, k, n)."""
    h, kk, n = beams.T
    L = tab.shape[0] // 2
    dn = n[:, None] - n
    A = sigma * np.where(np.abs(dn) <= L,
                         tab[np.clip(dn, -L, L) + L,
                             h[:, None] - h + D, kk[:, None] - kk + D], 0.0)
    q2 = (2 * np.pi / a)**2 * (h**2 + kk**2)
    T = k - np.sqrt(k**2 - q2) if exact_kinetic else q2 / (2 * k)
    T = T + 2 * np.pi * h / a * tilt
    A[np.diag_indices(len(h))] += -T - 2 * np.pi * n / a
    E, C = eigh(A)
    origin = np.flatnonzero((h == 0) & (kk == 0) & (n == 0))[0]
    c = C @ (np.exp(1j * E * t) * C[origin])
    out = np.zeros((64, 64), complex)
    np.add.at(out, (h % 64, kk % 64), c * np.exp(2j * np.pi * n * t / a))
    return out


even = range(-30, 31, 2)
zero_zone = np.array([(h, q, 0) for h in even for q in even if (h + q) % 4 == 0])


def norm(x):
    return np.sqrt(np.sum(np.abs(x)**2))


def change(x, y):
    return np.max(np.abs(np.abs(x)**2 - np.abs(y)**2))


# ---------------- projected potential: order and agreement ----------------
ref = bloch(zero_zone, flat, thickness)
slices = [1, 2, 4, 8, 16, 32]
waves = {nz: multislice(flat, nz, cells) for nz in slices}
amp_err = {nz: norm(waves[nz] - ref) for nz in slices}
int_err = {nz: change(waves[nz], ref) for nz in slices}
order_amp = np.log2(amp_err[16] / amp_err[32])
order_int = np.log2(int_err[16] / int_err[32])
assert 1.9 < order_amp < 2.1
assert 1.8 < order_int < 2.2
assert int_err[32] < 1e-4
assert abs(norm(waves[32]) - 1) < 1e-9

# unsymmetric product: same intensities, first-order phases
plain = {nz: multislice(flat, nz, cells, scheme="plain") for nz in (16, 32)}
plain_err = {nz: norm(plain[nz] - ref) for nz in plain}
order_plain = np.log2(plain_err[16] / plain_err[32])
same_intensity = change(plain[16], waves[16])
assert same_intensity < 1e-10
assert 0.9 < order_plain < 1.1

# this narrow aperture in every slice: observed order drops to one
_, h2 = grid_indices(64)
aperture = (h2 <= 64).astype(float)
inside = zero_zone[np.sum(zero_zone**2, axis=1) <= 64]
ref_ap = bloch(inside, flat, 18 * a)
wave_ap = {nz: multislice(flat, nz, 18, keep=aperture) for nz in (32, 64)}
ap_err = {nz: norm(wave_ap[nz] - ref_ap) for nz in wave_ap}
order_ap = np.log2(ap_err[32] / ap_err[64])
assert 0.85 < order_ap < 1.15

# false Laue ring when the slice is one lattice constant thick
ring = np.sqrt(2 * k * 2 * np.pi / a) * a / (2 * np.pi)
radius = np.sqrt(h2)
outer_I = np.where((radius > 14) & (radius < 26), np.abs(waves[1])**2, 0)
peak = np.unravel_index(np.argmax(outer_I), outer_I.shape)
peak_true = np.abs(ref[peak])**2
assert abs(radius[peak] / ring - 1) < 0.1
assert outer_I[peak] > 100 * peak_true
T_top = (2 * np.pi / a)**2 * h2.max() / (2 * k)
safe_slice = 2 * np.pi / T_top

# intensities against thickness
profile = []
c = None
for part in range(1, 5):
    c = multislice(flat, 32, cells // 4, start=c)
    b = bloch(zero_zone, flat, part * (cells // 4) * a)
    assert change(c, b) < 1e-4
    profile.append((part * (cells // 4) * a, np.abs(c)**2, np.abs(b)**2))

# ---------------- potential periodic along z ----------------
w3 = {nz: multislice(first, nz, cells) for nz in (16, 32, 64)}
order_3d = np.log2(norm(w3[16] - w3[32]) / norm(w3[32] - w3[64]))
assert 1.9 < order_3d < 2.1
reach = {0: 24, 1: 24, -1: 24, 2: 12, -2: 12}
all_zones = np.array([(h, q, n) for n, R in reach.items()
                      for h in range(-R, R + 1) for q in range(-R, R + 1)
                      if (h - n) % 2 == 0 and (q - n) % 2 == 0 and h * h + q * q <= R * R])
ref3 = bloch(all_zones, first, thickness)
diff_3d = change(w3[64], ref3)
zone_effect = change(w3[64], ref)
belt = (radius > 18) & (radius < 23)
ring_ms = np.sum(np.abs(w3[64][belt])**2)
ring_bloch = np.sum(np.abs(ref3[belt])**2)
assert diff_3d < 1e-4 and diff_3d < 0.2 * zone_effect
assert abs(ring_ms / ring_bloch - 1) < 0.05
higher = change(multislice(table, 32, cells), w3[32])

# ---------------- convergence and neglected effects ----------------
wide = multislice(projected(potential_table(fx, 47)), 16, cells, N=96)
i64, _ = grid_indices(64)
cutoff_shift = change(wide[np.ix_(i64 % 96, i64 % 96)], waves[16])
assert cutoff_shift < 1e-4
flat_small = projected(potential_table(fx_small, 31))
basis_shift = change(bloch(zero_zone, flat_small, thickness), ref)
assert basis_shift < 0.01
V220, V400 = flat[0, 2 + D, 2 + D], flat[0, 4 + D, D]
V220_shift = 100 * (flat_small[0, 2 + D, 2 + D] / V220 - 1)
nonparaxial = change(bloch(zero_zone, flat, thickness, exact_kinetic=True), ref)
tilted = change(bloch(zero_zone, flat, thickness, tilt=1e-3), ref)
bonded = flat.copy()
for h in (-2, 2):
    for q in (-2, 2):
        bonded[0, h + D, q + D] *= 1.01
bond_shift = change(bloch(zero_zone, bonded, thickness), ref)

# thermal diffuse scattering, Einstein model, uniform illumination
q = np.linspace(0.01, G_MAX, 20001)
born = 2 * gamma * (Z - fx(q)) / (bohr * q**2)
cross = simpson(born**2 * (1 - np.exp(-(q * u)**2)) * 2 * np.pi * q, x=q)
cross = (cross + born[-1]**2 * np.pi * q[-1]**2) / k**2
path_thermal = a**3 / (8 * cross)
# plasmon loss, four free electrons per atom
n_e = 32 / (a * 1e-9)**3
omega = np.sqrt(n_e * sc.e**2 / (sc.epsilon_0 * sc.m_e))
v_fermi = sc.hbar * (3 * np.pi**2 * n_e)**(1 / 3) / sc.m_e
path_plasmon = (bohr * sc.m_e * speed**2 / (sc.hbar * omega) / np.log(speed / v_fermi))

# ---------------- output ----------------
print(f"lattice constant {a} nm, displacement {u} nm, voltage {voltage/1e3:.0f} kV")
print(f"thickness {thickness:.3f} nm = {cells} cells")
print(f"wavelength {2*np.pi/k*1e3:.4f} pm, k {k:.2f} rad/nm")
print(f"sigma {sigma:.6f} rad/(V nm), gamma {gamma:.5f}")
print(f"V(220) {V220:.4f} V, V(400) {V400:.4f} V")
print(f"relative error of potential coefficient vs direct transform {poisson_error:.1e}")
print(f"beams in projected Bloch matrix {len(zero_zone)}, FFT grid 64 x 64")
print("intensities, multislice (32 slices per cell) | Bloch:")
for t, m, b in profile:
    print(f" t {t:.3f} nm: 000 {m[0,0]:.5f} | {b[0,0]:.5f}; 220 {m[2,2]:.5f} | "
          f"{b[2,2]:.5f}; 400 {m[4,0]:.5f} | {b[4,0]:.5f}")
print("slice (nm), amplitude error (norm), largest intensity error:")
for nz in slices:
    print(f" {a/nz:.5f}  {amp_err[nz]:.3e}  {int_err[nz]:.3e}")
print(f"order, symmetric: amplitude {order_amp:.3f}, intensity {order_int:.3f}")
print(f"unsymmetric amplitude error: {plain_err[16]:.3e} (16/cell), {plain_err[32]:.3e} (32/cell)")
print(f"order, unsymmetric amplitude {order_plain:.3f}")
print(f"largest intensity difference symmetric - unsymmetric {same_intensity:.1e}")
print(f"aperture index radius 8, {18*a:.3f} nm: error {ap_err[32]:.3e} (32/cell), {ap_err[64]:.3e} (64/cell)")
print(f"order with aperture in each slice {order_ap:.3f}")
print(f"intensity lost with aperture, 32/cell {1-norm(wave_ap[32])**2:.3e}")
print(f"predicted ring radius for period a: {ring:.2f} (units 1/a)")
print(f"false ring: strongest beam ({i64[peak[0]]},{i64[peak[1]]}), radius {radius[peak]:.2f}")
print(f" its intensity: slice a {outer_I[peak]:.2e}, Bloch {peak_true:.2e}")
print(f"projected potential only: slice below which the 64 grid holds no false ring {safe_slice:.4f} nm")
print(f"z-periodic potential: order {order_3d:.3f}, Bloch matrix size {len(all_zones)}")
print(f" largest intensity difference multislice - Bloch {diff_3d:.2e}")
print(f" first-ring intensity: multislice {ring_ms:.3e}, Bloch {ring_bloch:.3e}")
print("largest intensity change at full thickness from:")
print(f" first harmonics along z {zone_effect:.2e}; harmonics 2 to 4 {higher:.2e}")
print(f" exact free propagation without the potential terms of the same order {nonparaxial:.2e}; 1 mrad tilt along a cube axis {tilted:.3f}")
print(f" 1% change of V(220) {bond_shift:.2e}")
print(f" beam cutoff 31 to 47 {cutoff_shift:.1e}; atomic basis QZ to TZ {basis_shift:.1e}")
print(f"V(220) shift, basis QZ to TZ {V220_shift:.4f} %")
print(f"thermal diffuse mean free path {path_thermal:.0f} nm, scattered {1-np.exp(-thickness/path_thermal):.3f}")
print(f"plasmon energy {sc.hbar*omega/sc.e:.2f} eV, mean free path {path_plasmon:.0f} nm")
print(f"fraction with at least one plasmon loss {1-np.exp(-thickness/path_plasmon):.3f}")
print("verified")
```

Running it gives:

```
lattice constant 0.543 nm, displacement 0.008 nm, voltage 200 kV
thickness 49.956 nm = 92 cells
wavelength 2.5079 pm, k 2505.32 rad/nm
sigma 0.007288 rad/(V nm), gamma 1.39139
V(220) -4.3089 V, V(400) -2.5554 V
relative error of potential coefficient vs direct transform 3.7e-07
beams in projected Bloch matrix 481, FFT grid 64 x 64
intensities, multislice (32 slices per cell) | Bloch:
 t 12.489 nm: 000 0.46710 | 0.46709; 220 0.11844 | 0.11844; 400 0.01116 | 0.01116
 t 24.978 nm: 000 0.76295 | 0.76295; 220 0.04817 | 0.04817; 400 0.00863 | 0.00863
 t 37.467 nm: 000 0.82707 | 0.82707; 220 0.03758 | 0.03758; 400 0.00385 | 0.00385
 t 49.956 nm: 000 0.42678 | 0.42677; 220 0.11730 | 0.11730; 400 0.02178 | 0.02178
slice (nm), amplitude error (norm), largest intensity error:
 0.54300  2.996e-02  2.582e-03
 0.27150  6.970e-03  6.134e-04
 0.13575  1.380e-03  1.490e-04
 0.06788  3.438e-04  3.700e-05
 0.03394  8.617e-05  9.195e-06
 0.01697  2.294e-05  2.254e-06
order, symmetric: amplitude 1.909, intensity 2.029
unsymmetric amplitude error: 4.290e-03 (16/cell), 2.133e-03 (32/cell)
order, unsymmetric amplitude 1.008
largest intensity difference symmetric - unsymmetric 1.6e-14
aperture index radius 8, 9.774 nm: error 3.228e-04 (32/cell), 1.614e-04 (64/cell)
order with aperture in each slice 1.000
intensity lost with aperture, 32/cell 3.798e-04
predicted ring radius for period a: 20.81 (units 1/a)
false ring: strongest beam (-18,10), radius 20.59
 its intensity: slice a 2.56e-05, Bloch 1.15e-08
projected potential only: slice below which the 64 grid holds no false ring 0.1148 nm
z-periodic potential: order 2.007, Bloch matrix size 1563
 largest intensity difference multislice - Bloch 2.14e-05
 first-ring intensity: multislice 4.878e-04, Bloch 4.808e-04
largest intensity change at full thickness from:
 first harmonics along z 1.05e-03; harmonics 2 to 4 2.46e-04
 exact free propagation without the potential terms of the same order 1.35e-04; 1 mrad tilt along a cube axis 0.086
 1% change of V(220) 1.10e-03
 beam cutoff 31 to 47 3.8e-08; atomic basis QZ to TZ 9.5e-05
V(220) shift, basis QZ to TZ 0.1757 %
thermal diffuse mean free path 734 nm, scattered 0.066
plasmon energy 16.60 eV, mean free path 171 nm
fraction with at least one plasmon loss 0.253
verified
```
